# Does a missing sulfur atom make monolayer MoS2 magnetic?: a program that tests the result

```python
"""Neutral sulfur vacancy in monolayer MoS2: is there a magnetic moment?

Result under test: two electrons in three Mo lobes around the vacancy, with
hopping -t (t > 0), form a spin singlet (a1 filled, e empty) unless the
intersite exchange K exceeds a threshold.
  U, V : on-site and intersite repulsion (eV);  u = U - V >= 0
  K    : intersite exchange integral, also the pair-hopping integral (eV)
  X    : density-assisted hopping integral (eV), zero in the basic model
  triplet energy  E_T = V - K - t
  singlet energy  E_S = lower root of
                  [[U + 2K, -2 sqrt(2) t], [-2 sqrt(2) t, V + K - 2t]]
All material-like parameters are rough model values.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# ---------- electron count: S orbitals bonded to three Mo lobes ----------
t, U, V, K = 0.40, 2.0, 1.0, 0.05
mo_mo, mo_s = 0.316, 0.241                    # nm, rough
radius = mo_mo / np.sqrt(3)
height = np.sqrt(mo_s**2 - radius**2)
site_angles = 2 * np.pi * np.arange(3) / 3
directions = np.array([[radius * np.cos(a), radius * np.sin(a), -height]
                       for a in site_angles]) / mo_s
ring = np.ones((3, 3)) - np.eye(3)            # each lobe linked to the others
eps_s, eps_p, hop_s, hop_p = -12.0, -3.0, 1.5, 2.0   # eV, lobes at zero
cluster = np.zeros((7, 7))
cluster[0, 0] = eps_s
cluster[1:4, 1:4] = eps_p * np.eye(3)
cluster[4:, 4:] = -t * ring
cluster[0, 4:] = cluster[4:, 0] = -hop_s
cluster[1:4, 4:] = -hop_p * directions.T
cluster[4:, 1:4] = -hop_p * directions
cluster_levels = np.linalg.eigvalsh(cluster)
middle = 0.5 * (eps_p - 2 * t)
closed_shell = 2 * int(np.sum(cluster_levels < middle))
sulfur_electrons = 6
left_over = closed_shell - sulfur_electrons
mo_donated = 3 * 4 / 6                        # Mo gives 4 electrons to 6 bonds
assert abs(left_over - mo_donated) < 1e-12

# ---------- lobe overlap and two-centre potential integral ----------
# The integral is only one part of the lobe-lobe coupling: the order of a1
# and e also depends on the diagonal shift and the three-centre term.
zeta = 35.0                                   # 1/nm, rough 4d Slater exponent
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
cos_t = 0.5 * mo_mo / mo_s
sin_t = np.sqrt(1 - cos_t**2)


def lobe_integrals(step):
    """Overlaps of d orbitals on two Mo sites, and the two-centre integral."""
    nx, ny = int(round(0.58 / step)), int(round(0.42 / step))
    gx = np.arange(-nx, nx + 1) * step
    gy = np.arange(-ny, ny + 1) * step
    x, y, z = np.meshgrid(gx, gy, gy, indexing="ij", sparse=True)
    parts = []
    for side in (-1, 1):
        xs = x - side * mo_mo / 2
        r2 = xs**2 + y**2 + z**2
        r = np.sqrt(r2)
        radial = r * np.exp(-zeta * r)
        toward = -side * cos_t * xs + sin_t * z     # axis toward the vacancy
        parts.append((radial * (3 * toward**2 - r2) / 2,
                      radial * (3 * xs**2 - r2) / 2,
                      radial * np.sqrt(3) * xs * z,
                      radial * np.sqrt(3) / 2 * (z**2 - y**2), r))
    left, right = parts
    overlaps = [np.sum(left[k] * right[k])
                / np.sqrt(np.sum(left[k]**2) * np.sum(right[k]**2))
                for k in range(4)]
    # potential for which the Slater function with n=4, l=2 is an eigenstate
    potential = hbar2_over_m * (3 / left[4]**2 - 4 * zeta / left[4])
    coupling = np.sum(left[0] * potential * right[0]) / np.sum(left[0]**2)
    return np.array(overlaps), coupling


overlaps, coupling = lobe_integrals(0.010)
coarse, coupling_coarse = lobe_integrals(0.012)
s_lobe, s_sigma, s_pi, s_delta = overlaps
weight_sigma = ((3 * cos_t**2 - 1) / 2)**2
weight_pi = 3 * sin_t**2 * cos_t**2
weight_delta = 0.75 * sin_t**4
s_formula = (weight_sigma * s_sigma - weight_pi * s_pi
             + weight_delta * s_delta)
assert abs(s_lobe - s_formula) < 1e-3         # norms carry grid error
assert abs(s_lobe - coarse[0]) < 1e-3
assert s_lobe > 0 and coupling < 0 and coupling_coarse < 0

# ---------- full Fock space of three lobes with spin ----------
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
ann = []
for mode in range(6):                         # mode = 2 * site + spin
    op = np.eye(1)
    for k in range(6):
        op = np.kron(op, parity if k < mode else
                     lower if k == mode else np.eye(2))
    ann.append(op)
cre = [a.T for a in ann]
number = np.rint(np.diag(sum(c @ a for c, a in zip(cre, ann)))).astype(int)
spin_z = 0.5 * sum(cre[2*i] @ ann[2*i] - cre[2*i+1] @ ann[2*i+1]
                   for i in range(3))
spin_up = sum(cre[2*i] @ ann[2*i+1] for i in range(3))
spin_sq = spin_up.T @ spin_up + spin_z @ spin_z + spin_z


def one_body(h):
    return sum(h[p, q] * cre[p] @ ann[q] for p in range(6)
               for q in range(6) if h[p, q] != 0)


def two_body(index_list):
    """Operator for integrals (ij|kl) = 1 on the listed site indices."""
    total = np.zeros((64, 64))
    for i, j, k, l in index_list:
        for s in range(2):
            for r in range(2):
                total += 0.5 * (cre[2*i+s] @ cre[2*k+r]
                                @ ann[2*l+r] @ ann[2*j+s])
    return total


pairs = [(i, j) for i in range(3) for j in range(3) if i != j]
op_hop = one_body(np.kron(ring, np.eye(2)))
op_U = two_body([(i, i, i, i) for i in range(3)])
op_V = two_body([(i, i, j, j) for i, j in pairs])
op_K = two_body([q for i, j in pairs for q in ((i, j, i, j), (i, j, j, i))])
op_X = two_body([q for i, j in pairs for q in
                 ((i, i, i, j), (i, i, j, i), (i, j, i, i), (j, i, i, i))])


def hamiltonian(t_, U_, V_, K_, X_=0.0):
    return -t_ * op_hop + U_ * op_U + V_ * op_V + K_ * op_K + X_ * op_X


def block(op, n):
    idx = np.where(number == n)[0]
    return op[np.ix_(idx, idx)]


spin_spaces = {}
for n_el, spin in ((2, 0), (2, 1), (3, 0.5), (3, 1.5)):
    val, vec = np.linalg.eigh(block(spin_sq, n_el))
    spin_spaces[n_el, spin] = vec[:, abs(val - spin * (spin + 1)) < 1e-8]


def lowest(ham, n_el, spin):
    space = spin_spaces[n_el, spin]
    return np.linalg.eigvalsh(space.T @ block(ham, n_el) @ space)[0]


def spin_gap(ham):
    return lowest(ham, 2, 1) - lowest(ham, 2, 0)


def formula_singlet(t_, U_, V_, K_):
    d1, d2 = U_ + 2 * K_, V_ + K_ - 2 * t_
    return (d1 + d2) / 2 - np.sqrt(((d1 - d2) / 2)**2 + 8 * t_**2)


def formula_triplet(t_, V_, K_):
    return V_ - K_ - t_


# ---------- formulas against diagonalization over many parameters ----------
rng = np.random.default_rng(7)
seen_spins = set()
for trial in range(80):
    tt = rng.uniform(0.1, 1.0)
    vv, uu, kk = rng.uniform(0, 2), rng.uniform(0, 5), rng.uniform(0, 1.5)
    ham = hamiltonian(tt, vv + uu, vv, kk)
    es, et = formula_singlet(tt, vv + uu, vv, kk), formula_triplet(tt, vv, kk)
    ground = np.linalg.eigvalsh(block(ham, 2))[0]
    assert abs(ground - min(es, et)) < 1e-9
    assert abs(lowest(ham, 2, 1) - et) < 1e-9
    seen_spins.add(0 if es < et else 1)
    if kk < tt / 2:
        assert spin_gap(ham) > 0
        assert spin_gap(ham) > tt - 2 * kk - 1e-9
    ham0 = hamiltonian(tt, vv + uu, vv, 0.0)
    gap0 = -uu / 2 + np.sqrt((uu / 2 + tt)**2 + 8 * tt**2)
    assert abs(spin_gap(ham0) - gap0) < 1e-9 and gap0 > tt
assert seen_spins == {0, 1}                   # both outcomes were sampled
gap_strong = spin_gap(hamiltonian(t, 1e4 * t, 0.0, 0.0))
assert abs(gap_strong / t - 1) < 1e-2

# ---------- worked example ----------
ham = hamiltonian(t, U, V, K)
levels = np.linalg.eigvalsh(-t * ring)
splitting = levels[1] - levels[0]
assert abs(levels[2] - levels[1]) < 1e-12 and abs(splitting - 3*t) < 1e-12
e_singlet, e_triplet = lowest(ham, 2, 0), lowest(ham, 2, 1)
gap = e_triplet - e_singlet
assert abs(e_singlet - formula_singlet(t, U, V, K)) < 1e-9
energies, states = np.linalg.eigh(block(ham, 2))
ground_state = states[:, 0]
ground_s2 = ground_state @ block(spin_sq, 2) @ ground_state
assert abs(ground_s2) < 1e-9 and energies[1] - energies[0] > 0.1
a1_projector = one_body(np.kron(np.ones((3, 3)) / 3, np.eye(2)))
occ_a1 = ground_state @ block(a1_projector, 2) @ ground_state
assert occ_a1 > 1.9

u = U - V
k_critical = (-(2*u - t) + np.sqrt((2*u - t)**2 + 24*t*(u + 9*t))) / 12
k_search = brentq(lambda k: spin_gap(hamiltonian(t, U, V, k)), 0.0, 1.0)
assert abs(k_critical - k_search) < 1e-8

# cases in which a moment does appear
reversed_gap = spin_gap(hamiltonian(-t, U, V, K))
assert reversed_gap < 0
anion_gap = lowest(ham, 3, 1.5) - lowest(ham, 3, 0.5)
assert anion_gap > 0
cation_state = np.linalg.eigh(block(ham, 1))[1][:, 0]
cation_s2 = cation_state @ block(spin_sq, 1) @ cation_state
assert abs(cation_s2 - 0.75) < 1e-9

# temperature and magnetic field
temperature = 300.0
kT = const.k * temperature / const.e
idx_up = np.where((number == 2) & (abs(np.diag(spin_z) - 1) < 1e-9))[0]
triplets = np.linalg.eigvalsh(ham[np.ix_(idx_up, idx_up)])
partition = np.sum(np.exp(-(energies - energies[0]) / kT))
fraction = 3 * np.sum(np.exp(-(triplets - energies[0]) / kT)) / partition
assert abs(fraction / (6 * np.exp(-gap / kT)) - 1) < 1e-2
mu_bohr = const.physical_constants["Bohr magneton in eV/T"][0]
field = gap / (2 * mu_bohr)

# ---------- neglected effects ----------
soc = 0.02                                    # eV, rough spin-orbit hopping
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
h_soc = np.zeros((6, 6), complex)
for i in range(3):
    j = (i + 1) % 3
    mid = site_angles[i] + np.pi / 3
    axis = np.array([np.cos(mid), np.sin(mid), 1.0]) / np.sqrt(2)
    link = 1j * soc * np.tensordot(axis, pauli, axes=1)
    h_soc[2*i:2*i+2, 2*j:2*j+2] = link
    h_soc[2*j:2*j+2, 2*i:2*i+2] = link.conj().T
soc_levels = np.linalg.eigvalsh(-t * np.kron(ring, np.eye(2)) + h_soc)
doublet_split = soc_levels[5] - soc_levels[2]
e_soc, v_soc = np.linalg.eigh(block(ham + one_body(h_soc), 2))
g_soc = v_soc[:, 0]
spin_x = (spin_up + spin_up.T) / 2
spin_y = (spin_up - spin_up.T) / 2j
moments = [abs(np.vdot(g_soc, block(s, 2) @ g_soc))
           for s in (spin_x, spin_y, spin_z)]
admixture = np.vdot(g_soc, block(spin_sq, 2) @ g_soc).real / 2
assert e_soc[1] - e_soc[0] > 0.1 and max(moments) < 1e-9
assert 1e-8 < admixture < 0.05

weak_ring = ring.copy()
weak_ring[0, 1] = weak_ring[1, 0] = 0.75
ham_weak = ham + t * op_hop - t * one_body(np.kron(weak_ring, np.eye(2)))
gap_weak = spin_gap(ham_weak)
X = 0.05
gap_assisted = min(spin_gap(hamiltonian(t, U, V, K, x)) for x in (-X, X))
assert gap_weak > 0 and gap_assisted > 0

# ---------- output ----------
print(f"Closed-shell electrons, S plus three lobes: {closed_shell}")
print(f"Electrons removed with neutral S: {sulfur_electrons}")
print(f"Electrons left in the lobes: {left_over}")
print(f"Same count from Mo donation: {mo_donated:.1f}")
print(f"Mo-Mo distance (rough): {mo_mo:.3f} nm")
print(f"Mo-S distance (rough): {mo_s:.3f} nm")
print(f"Slater exponent (rough): {zeta:.1f} 1/nm")
print(f"Angle of lobe to Mo-Mo axis: {np.degrees(np.arccos(cos_t)):.1f} deg")
print(f"Weights sigma, pi, delta: {weight_sigma:.3f}, "
      f"{weight_pi:.3f}, {weight_delta:.3f}")
print(f"Overlaps sigma, pi, delta: {s_sigma:.4f}, {s_pi:.4f}, {s_delta:.4f}")
print(f"Overlap of two vacancy lobes: {s_lobe:.4f}")
print(f"Sign of two-centre potential integral: {int(np.sign(coupling)):+d}")
print(f"Hopping t: {t:.2f} eV")
print(f"On-site repulsion U: {U:.2f} eV")
print(f"Intersite repulsion V: {V:.2f} eV")
print(f"Exchange K: {K:.2f} eV")
print(f"Level a1: {levels[0]:.3f} eV")
print(f"Level e (twice): {levels[1]:.3f} eV")
print(f"Splitting e - a1: {splitting:.3f} eV")
print(f"Lowest singlet energy: {e_singlet:.4f} eV")
print(f"Lowest triplet energy: {e_triplet:.4f} eV")
print(f"Triplet minus singlet: {gap:.4f} eV")
print(f"Ground-state S(S+1): {abs(ground_s2):.3f}")
print(f"Electrons in a1: {occ_a1:.3f}")
print(f"Electrons in e: {2 - occ_a1:.3f}")
print(f"Sufficient bound t/2 on K: {t / 2:.3f} eV")
print(f"Critical exchange, formula: {k_critical:.4f} eV")
print(f"Critical exchange, root search: {k_search:.4f} eV")
print(f"Critical exchange over K: {k_critical / K:.1f}")
print(f"Gap at U = 10000 t, V = K = 0: {gap_strong:.4f} eV")
print(f"Reversed hopping, triplet minus singlet: {reversed_gap:.4f} eV")
print(f"Charge +1, S(S+1): {cation_s2:.3f}")
print(f"Charge -1, E(S=3/2) - E(S=1/2): {anion_gap:.4f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {kT:.5f} eV")
print(f"Thermal triplet fraction: {fraction:.2e}")
print(f"Field to force a triplet (g = 2): {field:.0f} T")
print(f"Spin-orbit hopping (rough): {soc:.3f} eV")
print(f"Spin-orbit splitting of e: {doublet_split:.4f} eV")
print(f"Triplet admixture by spin-orbit: {admixture:.2e}")
print(f"Largest spin component below 1e-9: {max(moments) < 1e-9}")
print(f"Gap with one link cut by 25 percent: {gap_weak:.4f} eV")
print(f"Density-assisted hopping X (rough): {X:.2f} eV")
print(f"Smaller gap for X of either sign: {gap_assisted:.4f} eV")
print("all tests passed")
```

Output:

```
Closed-shell electrons, S plus three lobes: 8
Electrons removed with neutral S: 6
Electrons left in the lobes: 2
Same count from Mo donation: 2.0
Mo-Mo distance (rough): 0.316 nm
Mo-S distance (rough): 0.241 nm
Slater exponent (rough): 35.0 1/nm
Angle of lobe to Mo-Mo axis: 49.0 deg
Weights sigma, pi, delta: 0.021, 0.735, 0.244
Overlaps sigma, pi, delta: 0.1524, -0.1100, 0.0198
Overlap of two vacancy lobes: 0.0889
Sign of two-centre potential integral: -1
Hopping t: 0.40 eV
On-site repulsion U: 2.00 eV
Intersite repulsion V: 1.00 eV
Exchange K: 0.05 eV
Level a1: -0.800 eV
Level e (twice): 0.400 eV
Splitting e - a1: 1.200 eV
Lowest singlet energy: -0.2864 eV
Lowest triplet energy: 0.5500 eV
Triplet minus singlet: 0.8364 eV
Ground-state S(S+1): 0.000
Electrons in a1: 1.941
Electrons in e: 0.059
Sufficient bound t/2 on K: 0.200 eV
Critical exchange, formula: 0.4363 eV
Critical exchange, root search: 0.4363 eV
Critical exchange over K: 8.7
Gap at U = 10000 t, V = K = 0: 0.4003 eV
Reversed hopping, triplet minus singlet: -0.2883 eV
Charge +1, S(S+1): 0.750
Charge -1, E(S=3/2) - E(S=1/2): 0.5410 eV
Temperature: 300 K
Thermal energy: 0.02585 eV
Thermal triplet fraction: 5.34e-14
Field to force a triplet (g = 2): 7225 T
Spin-orbit hopping (rough): 0.020 eV
Spin-orbit splitting of e: 0.0495 eV
Triplet admixture by spin-orbit: 1.23e-03
Largest spin component below 1e-9: True
Gap with one link cut by 25 percent: 0.6763 eV
Density-assisted hopping X (rough): 0.05 eV
Smaller gap for X of either sign: 0.7299 eV
all tests passed
```
